# Kink-pair activation enthalpy by a climbing-image elastic band: verification in Python

```python
# RESULT UNDER TEST
# A climbing-image nudged elastic band finds the kink-pair activation enthalpy
# of a discrete dislocation line in a tilted periodic Peierls potential:
#   H[y] = sum_j { T/(2a) (y_{j+1}-y_j)^2 + a [W(y_j)-W(y0)] },
#   W(y) = V0 sin^2(pi y/h) - tau b y.
# T: line tension, a: node spacing, h: valley spacing, b: Burgers vector,
# V0: Peierls energy per length, tau: resolved shear stress, y0: tilted minimum.
# The saddle is compared with continuum quadrature plus a lattice correction,
# and its swept area with the stress derivative of the enthalpy.
# Internal units: eV and nm; stress is in eV/nm^3.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

GPA = 1e9 * 1e-27 / const.e
KB = const.k / const.e
lattice_constant = 0.3165
b = np.sqrt(3) / 2 * lattice_constant
h = np.sqrt(2 / 3) * lattice_constant
a = b
mu = 160 * GPA
poisson = 0.28
tau_p = 2.0 * GPA
temperature = 400.0
T = mu * b**2 / 2
V0 = tau_p * b * h / np.pi
q = 2 * np.pi / h
valley_curvature = V0 * q**2 / 2
kink_length = np.sqrt(T / valley_curvature)
N = 64
IMAGES = 17
x = (np.arange(N) - N // 2) * a


def valley(tau):
    return np.arcsin(tau / tau_p) / q


def enthalpy(y, tau):
    y0 = valley(tau)
    step = np.roll(y, -1, axis=-1) - y
    tilt = (V0 * (np.sin(np.pi * y / h)**2 - np.sin(np.pi * y0 / h)**2)
            - tau * b * (y - y0))
    return np.sum(T / (2 * a) * step**2 + a * tilt, axis=-1)


def force(y, tau):
    bend = np.roll(y, -1, axis=-1) + np.roll(y, 1, axis=-1) - 2 * y
    return T / a * bend - a * (V0 * q / 2 * np.sin(q * y) - tau * b)


def kink_pair(width, tau):
    left = np.arctan(np.exp((x + width / 2) / kink_length))
    right = np.arctan(np.exp((x - width / 2) / kink_length))
    return valley(tau) + h * 2 / np.pi * (left - right)


def elastic_band(tau, climb=True, max_steps=8000):
    rate = 0.25 * a / T
    spring = T / a
    end = kink_pair(5 * kink_length, tau)
    for count in range(5000):
        if count >= 40 and enthalpy(end, tau) <= 0:
            break
        end = end + rate * force(end, tau)
    assert enthalpy(end, tau) <= 0
    end_width = a * np.sum(end - valley(tau)) / h
    band = np.array([kink_pair(w, tau)
                     for w in np.linspace(0, end_width, IMAGES)])
    band[0] = valley(tau)
    band[-1] = end
    for iteration in range(max_steps):
        energy = enthalpy(band, tau)
        f = force(band[1:-1], tau)
        step = np.diff(band, axis=0)
        rise = np.diff(energy)
        back, ahead = rise[:-1], rise[1:]
        large = np.maximum(abs(back), abs(ahead))
        small = np.minimum(abs(back), abs(ahead))
        higher_ahead = energy[2:] > energy[:-2]
        w_ahead = np.where(higher_ahead, large, small)
        w_back = np.where(higher_ahead, small, large)
        up = (back > 0) & (ahead > 0)
        down = (back < 0) & (ahead < 0)
        w_ahead = np.where(up, 1.0, np.where(down, 0.0, w_ahead))
        w_back = np.where(up, 0.0, np.where(down, 1.0, w_back))
        tangent = w_ahead[:, None] * step[1:] + w_back[:, None] * step[:-1]
        tangent /= np.sqrt(np.sum(tangent**2, axis=1))[:, None]
        length = np.sqrt(np.sum(step**2, axis=1))
        along = np.sum(f * tangent, axis=1)
        pull = spring * (length[1:] - length[:-1])
        total = f + (pull - along)[:, None] * tangent
        top = int(np.argmax(energy[1:-1]))
        climbing = climb and iteration >= 300
        if climbing:
            total[top] = f[top] - 2 * along[top] * tangent[top]
        top_force = np.max(abs(f[top]))
        band_force = np.max(abs(total))
        if climbing and top_force < 1e-7 and band_force < 1e-3:
            break
        if not climb and band_force < 1e-5:
            break
        band[1:-1] += rate * total
    energy = enthalpy(band, tau)
    top = 1 + int(np.argmax(energy[1:-1]))
    return dict(H=energy[top], y=band[top].copy(), steps=iteration + 1,
                top_force=np.max(abs(force(band[top], tau))),
                band_force=band_force)


nodes, weights = np.polynomial.legendre.leggauss(240)
nodes = (nodes + 1) / 2
weights = weights / 2


def continuum(tau, tension=T, peierls=V0):
    # Returns the continuum barrier and its leading lattice correction.
    y0 = np.arcsin(tau * b * h / (np.pi * peierls)) / q

    def excess(y):
        return (peierls * (np.sin(np.pi * y / h)**2
                           - np.sin(np.pi * y0 / h)**2) - tau * b * (y - y0))
    turn = brentq(excess, h / 2 - y0, y0 + h, xtol=1e-15)
    y = turn - (turn - y0) * nodes**2
    dy = 2 * (turn - y0) * nodes * weights
    root = np.sqrt(np.maximum(2 * tension * excess(y), 1e-300))
    slope = peierls * q / 2 * np.sin(q * y) - tau * b
    barrier = 2 * np.sum(root * dy)
    correction = -a**2 / 12 * np.sum(slope**2 / root * dy)
    return barrier, correction


# Forces against finite differences of the enthalpy.
rng = np.random.default_rng(4)
trial = rng.normal(0, 0.05, N)
for j in (0, 17, N - 1):
    shift = np.zeros(N)
    shift[j] = 1e-5
    slope = (enthalpy(trial + shift, tau_p / 2)
             - enthalpy(trial - shift, tau_p / 2)) / 2e-5
    assert abs(slope + force(trial, tau_p / 2)[j]) < 1e-5

# Band saddles against quadrature; the neglected lattice terms are of
# higher order in (a/kink_length)^2, hence a tolerance relative to the first.
ratios = [0.20, 0.35, 0.50, 0.65, 0.80]
rows = []
for ratio in ratios:
    tau = ratio * tau_p
    r = elastic_band(tau)
    assert r["top_force"] < 1e-6 and r["band_force"] < 1e-2
    r["Hc"], r["dH"] = continuum(tau)
    assert abs(r["H"] - r["Hc"] - r["dH"]) < 0.2 * abs(r["dH"])
    r["area"] = a * np.sum(r["y"] - valley(tau))
    hessian = np.diag(2 * T / a + a * valley_curvature * np.cos(q * r["y"]))
    for j in range(N):
        hessian[j, (j + 1) % N] -= T / a
        hessian[(j + 1) % N, j] -= T / a
    r["eig"] = np.linalg.eigvalsh(hessian)
    small_eig = 1e-3 * a * valley_curvature
    assert np.sum(r["eig"] < -small_eig) == 1
    assert abs(r["eig"][1]) < small_eig < r["eig"][2]
    rows.append(r)
assert all(rows[i]["H"] > rows[i + 1]["H"] for i in range(4))

# Swept area against separately converged barriers.
work = rows[2]
tau = 0.5 * tau_p
H_low = elastic_band(0.49 * tau_p)
H_high = elastic_band(0.51 * tau_p)
assert max(H_low["top_force"], H_high["top_force"]) < 1e-6
volume_fd = -(H_high["H"] - H_low["H"]) / (0.02 * tau_p)
volume = b * work["area"]
assert abs(volume_fd / volume - 1) < 2e-3

# Without climbing the highest image is not a stationary point.
plain = elastic_band(tau, climb=False)
assert plain["band_force"] < 1e-2
assert plain["top_force"] > 1e-3 and plain["H"] < work["H"]

# Low-stress and near-Peierls limits.
pair_energy = 4 * h / np.pi * np.sqrt(2 * T * V0)
assert abs(continuum(1e-6 * tau_p)[0] / pair_energy - 1) < 1e-4


def near_peierls(ratio):
    return (12 * h / (5 * np.pi) * np.sqrt(T * V0 / 2)
            * (2 * (1 - ratio))**1.25)


assert abs(continuum(0.999 * tau_p)[0] / near_peierls(0.999) - 1) < 5e-3

# Modulus scaling, with line tension and Peierls energy both proportional to mu.
modulus_slope = (continuum(tau, 1.01 * T, 1.01 * V0)[0]
                 - continuum(tau, 0.99 * T, 0.99 * V0)[0]) / 0.02
modulus_formula = work["H"] + tau * volume
assert abs(modulus_slope / modulus_formula - 1) < 0.02

# Elastic attraction of sharp kinks: direct segment integrals against K h^2/w.
K = mu * b**2 * (1 + poisson) / (8 * np.pi * (1 - poisson))
w = 20 * h
screw = quad(lambda s: np.log1p((np.sqrt(1 + (h / s)**2) - 1) / 2),
             w, np.inf, epsabs=1e-12)[0]
edge = 2 * quad(lambda u: (h - u) / np.sqrt(w**2 + u**2), 0, h)[0]
direct = mu * b**2 / (4 * np.pi) * (2 * screw - edge / (1 - poisson))
assert abs(direct / (-K * h**2 / w) - 1) < 0.01

# First-order attraction between the opposite slopes of the actual saddle.
jump = np.roll(work["y"], -1) - work["y"]
middle = x + a / 2
left = middle < 0
distance = middle[~left][None, :] - middle[left][:, None]
attraction = K * np.sum(jump[left][:, None] * jump[~left][None, :] / distance)
assert attraction < 0

softening_per_K = 1e-4
softening = -softening_per_K * temperature * modulus_formula
surface_distance = 20.0
image_stress = mu * b / (4 * np.pi * surface_distance)
image_shift = volume * image_stress
density = 19300.0
node_mass = density * (b * 1e-9)**2 * (a * 1e-9)
omega = np.sqrt(-work["eig"][0] * const.e / 1e-18 / node_mass)
crossover = const.hbar * omega / (2 * np.pi * const.k)
half_tension = continuum(tau, tension=T / 2)[0]
thermal = KB * temperature

print("Rough tungsten-film inputs")
print(f"lattice constant = {lattice_constant:.4f} nm")
print(f"Burgers vector and node spacing = {b:.4f} nm")
print(f"valley spacing = {h:.4f} nm")
print(f"shear modulus = {mu/GPA:.0f} GPa; Poisson ratio = {poisson:.2f}")
print(f"Peierls stress = {tau_p/GPA:.2f} GPa")
print(f"line tension = {T:.2f} eV/nm")
print(f"Peierls energy V0 = {V0:.4f} eV/nm")
print(f"kink length sqrt(T/V'') = {kink_length:.4f} nm")
print(f"nodes = {N}; line length = {N*a:.2f} nm; images = {IMAGES}")
print(f"zero-stress continuum pair energy = {pair_energy:.4f} eV")
print("Barriers: stress GPa | band eV | continuum eV | lattice shift meV")
for ratio, r in zip(ratios, rows):
    print(f"{ratio*tau_p/GPA:.2f} | {r['H']:.5f} | {r['Hc']:.5f}"
          f" | {1000*r['dH']:.3f}")
print("Saddles: stress GPa | area nm^2 | volume b^3 | peak rise nm | steps")
for ratio, r in zip(ratios, rows):
    rise = np.max(r["y"]) - valley(ratio * tau_p)
    print(f"{ratio*tau_p/GPA:.2f} | {r['area']:.4f} | {r['area']/b**2:.2f}"
          f" | {rise:.4f} | {r['steps']}")
print(f"Details at {tau/GPA:.2f} GPa and {temperature:.0f} K")
print(f"tilted valley y0 = {valley(tau):.5f} nm")
print(f"climbing-image largest force = {work['top_force']:.1e} eV/nm")
print(f"negative eigenvalue = {work['eig'][0]:.3f} eV/nm^2")
print(f"translation eigenvalue = {work['eig'][1]:.1e} eV/nm^2")
print(f"third eigenvalue = {work['eig'][2]:.3f} eV/nm^2")
print(f"activation volume from saddle = {volume:.5f} nm^3")
print(f"activation volume from barriers = {volume_fd:.5f} nm^3")
print(f"no-climb barrier deficit = {1000*(work['H']-plain['H']):.3f} meV")
print(f"no-climb largest true force = {plain['top_force']:.4f} eV/nm")
print(f"near-Peierls formula at 1.60 GPa = {near_peierls(0.8):.5f} eV")
print(f"activation enthalpy = {work['H']*const.e:.3e} J")
print(f"thermal energy = {thermal:.5f} eV; H/kT = {work['H']/thermal:.2f}")
print("Neglected effects at the same stress")
print(f"elastic attraction shift = {attraction:.4f} eV")
print(f"its Boltzmann rate factor = {np.exp(-attraction/thermal):.2f}")
print(f"continuum barrier with half line tension = {half_tension:.4f} eV")
print(f"rough modulus loss = {100*softening_per_K*temperature:.1f} percent")
print(f"modulus-softening shift = {softening:.4f} eV")
print(f"free-surface distance = {surface_distance:.0f} nm")
print(f"image stress = {image_stress/GPA:.4f} GPa")
print(f"image-stress barrier change = +/-{image_shift:.4f} eV")
print(f"rough density = {density:.0f} kg/m^3")
print(f"tunnelling crossover temperature = {crossover:.2f} K")
print("PASS")
```

It prints:

```
Rough tungsten-film inputs
lattice constant = 0.3165 nm
Burgers vector and node spacing = 0.2741 nm
valley spacing = 0.2584 nm
shear modulus = 160 GPa; Poisson ratio = 0.28
Peierls stress = 2.00 GPa
line tension = 37.51 eV/nm
Peierls energy V0 = 0.2815 eV/nm
kink length sqrt(T/V'') = 0.6715 nm
nodes = 64; line length = 17.54 nm; images = 17
zero-stress continuum pair energy = 1.5120 eV
Barriers: stress GPa | band eV | continuum eV | lattice shift meV
0.40 | 0.99615 | 0.99969 | -3.512
0.70 | 0.72770 | 0.73048 | -2.756
1.00 | 0.50217 | 0.50409 | -1.895
1.30 | 0.31014 | 0.31123 | -1.082
1.60 | 0.14935 | 0.14979 | -0.428
Saddles: stress GPa | area nm^2 | volume b^3 | peak rise nm | steps
0.40 | 0.5777 | 7.69 | 0.1885 | 1243
0.70 | 0.4765 | 6.34 | 0.1611 | 869
1.00 | 0.4051 | 5.39 | 0.1358 | 826
1.30 | 0.3439 | 4.58 | 0.1099 | 742
1.60 | 0.2813 | 3.74 | 0.0808 | 818
Details at 1.00 GPa and 400 K
tilted valley y0 = 0.02154 nm
climbing-image largest force = 9.9e-08 eV/nm
negative eigenvalue = -14.517 eV/nm^2
translation eigenvalue = -6.5e-07 eV/nm^2
third eigenvalue = 16.119 eV/nm^2
activation volume from saddle = 0.11105 nm^3
activation volume from barriers = 0.11105 nm^3
no-climb barrier deficit = 4.615 meV
no-climb largest true force = 0.1245 eV/nm
near-Peierls formula at 1.60 GPa = 0.14429 eV
activation enthalpy = 8.046e-20 J
thermal energy = 0.03447 eV; H/kT = 14.57
Neglected effects at the same stress
elastic attraction shift = -0.0401 eV
its Boltzmann rate factor = 3.20
continuum barrier with half line tension = 0.3564 eV
rough modulus loss = 4.0 percent
modulus-softening shift = -0.0478 eV
free-surface distance = 20 nm
image stress = 0.1745 GPa
image-stress barrier change = +/-0.1209 eV
rough density = 19300 kg/m^3
tunnelling crossover temperature = 2.94 K
PASS
```
